# Multiple Sheath-Edge Potentials for Cold Ions and Two Electron Temperatures: verification in Python

```python
"""
Result under test: cold ions that all fall from rest at the plasma center,
with two Maxwellian electron populations, can have several sheath-edge
potentials only if T_hot/T_cold > 5 + sqrt(24), and then only for a finite
window of the central density ratio.

phi    potential-energy drop from the center, positive (eV)
Tc, Th cold and hot electron temperatures (eV); gamma = Th/Tc
ratio  cold-to-hot electron density ratio at the center
flux   sqrt(phi)*n(phi), the ion flux density without the factor sqrt(2/M)
Densities are divided by the total central electron density.
An edge is a stationary point of flux, equivalently 2*phi = T_eff(phi).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, erfc


def populations(phi, ratio, Tc, Th):
    cold = ratio * np.exp(-phi / Tc) / (1 + ratio)
    hot = np.exp(-phi / Th) / (1 + ratio)
    return cold, hot


def density(phi, ratio, Tc, Th):
    cold, hot = populations(phi, ratio, Tc, Th)
    return cold + hot


def pressure(phi, ratio, Tc, Th):
    cold, hot = populations(phi, ratio, Tc, Th)
    return cold * Tc + hot * Th


def flux(phi, ratio, Tc, Th):
    return np.sqrt(phi) * density(phi, ratio, Tc, Th)


def effective_temperature(phi, ratio, Tc, Th):
    cold, hot = populations(phi, ratio, Tc, Th)
    return (cold + hot) / (cold / Tc + hot / Th)


def relative_variance(cold_fraction, Tc, Th):
    """Variance of 1/T over its squared mean, from explicit weights."""
    weights = np.array([cold_fraction, 1 - cold_fraction])
    inverse = np.array([1 / Tc, 1 / Th])
    mean = np.sum(weights * inverse)
    return np.sum(weights * (inverse - mean) ** 2) / mean**2


def roots_on_grid(function, grid):
    values = function(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(function, grid[i], grid[i + 1], xtol=1e-14)
                     for i in places])


def edges(ratio, Tc, Th, start_energy=0.0):
    grid = np.linspace(1e-3 * Tc, 0.6 * Th, 6001)
    return roots_on_grid(
        lambda p: effective_temperature(p, ratio, Tc, Th)
        - 2 * (p + start_energy), grid)


def count_turns(ratio, gamma):
    """Count stationary points directly from the flux; here Th = 1."""
    grid = np.linspace(1e-3, 1.0, 4001)
    rising = np.diff(np.log(flux(grid, ratio, 1 / gamma, 1.0))) > 0
    return int(np.sum(rising[1:] != rising[:-1]))


# Slope of each population's contribution, up to a common positive factor:
# ions all from the center, or ions born all along a planar path.
def center_slope(y):
    return (1 - 2 * y) * np.exp(-y)


def distributed_slope(y):
    return 1 - 2 * np.sqrt(y) * dawsn(np.sqrt(y))


def has_multiple(slope, zero, gamma):
    """True if the required central ratio is not monotonic in phi."""
    y = np.linspace(zero / gamma, zero, 20003)[1:-1]
    log_ratio = np.log(-slope(y) / slope(gamma * y))
    return bool(np.any(np.diff(log_ratio) > 0))


def find_threshold(slope, zero):
    low, high = 3.0, 40.0
    assert not has_multiple(slope, zero, low)
    assert has_multiple(slope, zero, high)
    for _ in range(40):
        middle = 0.5 * (low + high)
        if has_multiple(slope, zero, middle):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def window(gamma):
    """Edge compositions at the turning points and the central ratios."""
    root = (gamma - 1) * np.sqrt(gamma**2 - 10 * gamma + 1)
    base = gamma**2 - 6 * gamma + 1
    a = np.array([base + root, base - root]) / (4 * gamma**2)
    drop = (1 + a) / (2 * (1 + gamma * a))
    return a, a * np.exp((gamma - 1) * drop)


# ---- Threshold: analytic value against numerical searches ----
threshold = 5 + np.sqrt(24)
numerical_threshold = find_threshold(center_slope, 0.5)
assert abs(numerical_threshold - threshold) < 1e-4
scan = np.concatenate([np.linspace(1.0, 1.4, 401), np.geomspace(0.01, 100, 81)])
assert all(count_turns(r, 9.8) == 1 for r in scan)
counts_above = [count_turns(r, 10.0) for r in scan]
assert max(counts_above) == 3 and min(counts_above) == 1

distributed_zero = brentq(distributed_slope, 0.5, 1.5)
distributed_threshold = find_threshold(distributed_slope, distributed_zero)

# ---- Example inputs: rough values for a filament-driven argon source ----
Tc, Th, ratio = 0.4, 6.0, 3.0
central_density_cm3 = 1e9
pressure_mTorr, gas_temperature = 0.1, 300.0
path_cm, exchange_cross_section_cm2 = 3.0, 1e-14
argon_mass_u = 39.95
gamma = Th / Tc
args = (ratio, Tc, Th)

# ---- Slope identity and its largest value over composition ----
step = 1e-5
for phi in (0.1, 0.7, 1.5, 3.0):
    numerical = (effective_temperature(phi + step, *args)
                 - effective_temperature(phi - step, *args)) / (2 * step)
    cold, hot = populations(phi, *args)
    assert abs(numerical - relative_variance(cold / (cold + hot), Tc, Th)) < 1e-6
best = minimize_scalar(lambda f: -relative_variance(f, Tc, Th),
                       bounds=(0, 1), method="bounded",
                       options={"xatol": 1e-10})
largest_slope = (gamma - 1) ** 2 / (4 * gamma)
assert abs(-best.fun - largest_slope) < 1e-7

# ---- Window against direct counting ----
turning_compositions, (ratio_low, ratio_high) = window(gamma)
assert count_turns(0.99 * ratio_low, gamma) == 1
assert count_turns(1.01 * ratio_low, gamma) == 3
assert count_turns(0.99 * ratio_high, gamma) == 3
assert count_turns(1.01 * ratio_high, gamma) == 1

# ---- The three edges, their slopes and the charge just beyond them ----
phi_edges = edges(*args)
assert len(phi_edges) == 3
edge_flux = flux(phi_edges, *args)
compositions, slopes = [], []
for phi in phi_edges:
    cold, hot = populations(phi, *args)
    compositions.append(cold / hot)
    slopes.append(relative_variance(cold / (cold + hot), Tc, Th))
assert slopes[0] < 2 < slopes[1] and slopes[2] < 2


def charge(phi, start, r):
    return flux(start, r, Tc, Th) / np.sqrt(phi) - density(phi, r, Tc, Th)


beyond = [charge(1.02 * p, p, ratio) for p in phi_edges]
assert beyond[0] > 0 and beyond[1] < 0 and beyond[2] > 0

# ---- Presheath field in a spherical converging flow (edge radius 1) ----
phi_low = phi_edges[0]


def presheath_drop(radius):
    return brentq(lambda p: flux(p, *args) - edge_flux[0] / radius**2,
                  1e-12, phi_low, xtol=1e-14)


radius = 1.2
phi_here = presheath_drop(radius)
field_numerical = (presheath_drop(radius + 1e-5)
                   - presheath_drop(radius - 1e-5)) / 2e-5
log_slope = 1 / (2 * phi_here) - 1 / effective_temperature(phi_here, *args)
assert abs(field_numerical / (-(2 / radius) / log_slope) - 1) < 1e-5
approach = ((phi_low - presheath_drop(1 + 1e-4))
            / (phi_low - presheath_drop(1 + 1e-6)))
assert abs(approach - 10) < 0.3  # square-root approach: diverging field


# ---- Planar sheath: Poisson integral from the low edge, blocking limit ----
def field_function(phi, start, r):
    return (2 * flux(start, r, Tc, Th) * (np.sqrt(phi) - np.sqrt(start))
            + pressure(phi, r, Tc, Th) - pressure(start, r, Tc, Th))


direct = quad(charge, phi_low, 5.0, args=(phi_low, ratio), epsabs=1e-11)[0]
assert abs(direct - field_function(5.0, phi_low, ratio)) < 1e-8


def weakest_point(r):
    points = edges(r, Tc, Th)
    grid = np.linspace(points[1], 4 * Th, 20001)
    values = field_function(grid, points[0], r)
    place = np.argmin(values)
    return values[place], grid[place], points[0]


def flux_difference(r):
    points = edges(r, Tc, Th)
    return flux(points[-1], r, Tc, Th) - flux(points[0], r, Tc, Th)


equal_flux_ratio = brentq(flux_difference, 1.001 * ratio_low, 0.999 * ratio_high)
blocking_ratio = brentq(lambda r: weakest_point(r)[0],
                        1.001 * ratio_low, equal_flux_ratio)
for r, sign in ((0.5 * (ratio_low + blocking_ratio), -1),
                (0.5 * (blocking_ratio + equal_flux_ratio), 1),
                (ratio, 1)):
    _, place, start = weakest_point(r)
    integral = quad(charge, start, place, args=(start, r), epsabs=1e-11)[0]
    assert sign * integral > 0

# ---- Neglected effect: ions born along a planar path ----
for y in (0.3, 1.0, 4.0):
    rebuilt = quad(lambda t: distributed_slope(y * np.sin(t) ** 2),
                   0, np.pi / 2, epsabs=1e-11)[0] * 2 / np.pi
    assert abs(rebuilt - np.exp(-y)) < 1e-8
distributed_edges = roots_on_grid(
    lambda p: ratio * distributed_slope(p / Tc) + distributed_slope(p / Th),
    np.linspace(1e-3 * Tc, Th, 6001))
assert len(distributed_edges) >= 1

# ---- Other neglected effects ----
start_energy = 0.5 * const.k * gas_temperature / const.e
warm_edges = edges(*args, start_energy=start_energy)
gas_density_cm3 = (pressure_mTorr * 1e-3 * const.torr
                   / (const.k * gas_temperature) * 1e-6)
free_path_cm = 1 / (gas_density_cm3 * exchange_cross_section_cm2)
collided_fraction = 1 - np.exp(-path_cm / free_path_cm)
edge_density_m3 = central_density_cm3 * 1e6 * density(phi_edges, *args)
debye_mm = 1e3 * np.sqrt(const.epsilon_0
                         * effective_temperature(phi_edges, *args)
                         / (edge_density_m3 * const.e))
mass_ratio = argon_mass_u * const.atomic_mass / const.m_e


def current_balance(phi):
    cold, hot = populations(phi, *args)
    electrons = (cold * np.sqrt(Tc) + hot * np.sqrt(Th)) / np.sqrt(2 * np.pi)
    return electrons - edge_flux[0] * np.sqrt(2 / mass_ratio)


floating_drop = brentq(current_balance, phi_low, 20 * Th)
hot_loss = 0.5 * erfc(np.sqrt((floating_drop - phi_low) / Th))
hartree = const.physical_constants["Hartree energy in eV"][0]


def listed(values, digits=4):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print(f"Threshold 5+sqrt(24): {threshold:.6f} (no unit)")
print(f"Threshold from numerical search: {numerical_threshold:.6f} (no unit)")
print(f"Most edges found at gamma 10.0: {max(counts_above)} (count)")
print(f"Cold, hot temperature: {Tc:.1f}, {Th:.1f} eV")
print(f"Temperature ratio gamma: {gamma:.1f} (no unit)")
print(f"Central cold/hot density ratio: {ratio:.1f} (no unit)")
print(f"Largest possible slope dT_eff/dphi: {largest_slope:.4f} (no unit)")
print(f"Turning compositions a+, a-: {listed(turning_compositions, 5)} (no unit)")
print(f"Window of central ratio: {ratio_low:.4f} to {ratio_high:.4f} (no unit)")
print(f"Edge potentials low, middle, high: {listed(phi_edges)} eV")
print(f"Same potentials: {listed(phi_edges / hartree, 6)} hartree")
print(f"Cold/hot ratio at these edges: {listed(compositions, 6)} (no unit)")
print(f"Slope dT_eff/dphi at these edges: {listed(slopes)} (no unit)")
print(f"Flux relative to low edge: {listed(edge_flux / edge_flux[0])} (no unit)")
print(f"Central ratio for equal outer fluxes: {equal_flux_ratio:.4f} (no unit)")
print(f"Planar sheath, low edge blocked below central ratio: {blocking_ratio:.4f} (no unit)")
print(f"Births along a planar path, threshold: {distributed_threshold:.3f} (no unit)")
print(f"Births along a planar path, edge potentials: {listed(distributed_edges)} eV")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion starting energy kT/2: {start_energy:.4f} eV")
print(f"Edges with that starting energy: {listed(warm_edges)} eV")
print(f"Gas pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas density: {gas_density_cm3:.3e} cm^-3")
print(f"Rough charge-exchange cross section: {exchange_cross_section_cm2:.0e} cm^2")
print(f"Charge-exchange free path: {free_path_cm:.1f} cm")
print(f"Ion path: {path_cm:.1f} cm")
print(f"Fraction colliding, if ions were much faster than gas atoms: {100 * collided_fraction:.1f} percent")
print(f"Central electron density: {central_density_cm3:.0e} cm^-3")
print(f"Debye length at the three edges: {listed(debye_mm, 3)} mm")
print(f"Low-edge Debye length / path: {10 * debye_mm[0] / path_cm:.2f} percent")
print(f"Argon ion mass: {argon_mass_u:.2f} u")
print(f"Planar sheath, floating electrode drop from center: {floating_drop:.2f} eV")
print(f"Planar sheath, hot density lost at low edge: {100 * hot_loss:.3f} percent")
print("checks complete")
```

It prints:

```
Threshold 5+sqrt(24): 9.898979 (no unit)
Threshold from numerical search: 9.898980 (no unit)
Most edges found at gamma 10.0: 3 (count)
Cold, hot temperature: 0.4, 6.0 eV
Temperature ratio gamma: 15.0 (no unit)
Central cold/hot density ratio: 3.0 (no unit)
Largest possible slope dT_eff/dphi: 3.2667 (no unit)
Turning compositions a+, a-: 0.28672, 0.01550 (no unit)
Window of central ratio: 1.5682 to 4.9562 (no unit)
Edge potentials low, middle, high: 0.3275, 1.6812, 2.8438 eV
Same potentials: 0.012036, 0.061783, 0.104508 hartree
Cold/hot ratio at these edges: 1.397078, 0.059358, 0.003939 (no unit)
Slope dT_eff/dphi at these edges: 0.5680, 3.2557, 0.6882 (no unit)
Flux relative to low edge: 1.0000, 0.7990, 0.8114 (no unit)
Central ratio for equal outer fluxes: 1.9756 (no unit)
Planar sheath, low edge blocked below central ratio: 1.8494 (no unit)
Births along a planar path, threshold: 10.778 (no unit)
Births along a planar path, edge potentials: 0.6945, 2.0856, 3.1608 eV
Gas temperature: 300 K
Ion starting energy kT/2: 0.0129 eV
Edges with that starting energy: 0.3096, 1.7019, 2.8239 eV
Gas pressure: 0.1 mTorr
Gas density: 3.219e+12 cm^-3
Rough charge-exchange cross section: 1e-14 cm^2
Charge-exchange free path: 31.1 cm
Ion path: 3.0 cm
Fraction colliding, if ions were much faster than gas atoms: 9.2 percent
Central electron density: 1e+09 cm^-3
Debye length at the three edges: 0.253, 0.964, 1.418 mm
Low-edge Debye length / path: 0.84 percent
Argon ion mass: 39.95 u
Planar sheath, floating electrode drop from center: 29.80 eV
Planar sheath, hot density lost at low edge: 0.086 percent
checks complete
```
